# Off-centre boron and effective-mass-like aluminium on the silicon site of SiC: test program

The molecular numbers use the small basis 3-21G, STO-3G, so they illustrate the point and are not converged values.

```python
"""Off-centre boron versus central aluminium on a silicon site of SiC.
Result under test: with a hole on one carbon neighbour (C1), the small atom B
gains more by moving away from C1 than Al does, so B keeps a localized hole up
to a larger hole band width.
u: dopant displacement away from C1 (angstrom); r: dopant-carbon cage radius.
W(u): energy change of the closed-shell negative ion (eV).
E0(u): energy change of the neutral cluster with its hole on C1 (eV).
D(u) = W - E0: depth of the hole well that the displacement makes on C1.
t: hole hopping between neighbouring carbon sites (eV).
The clusters are X(CH3)4, with hydrogen in place of the outer silicon atoms.
"""
import os
os.environ["OMP_NUM_THREADS"] = "1"
os.environ["OPENBLAS_NUM_THREADS"] = "1"
import numpy as np
from scipy import constants as const
from scipy.interpolate import CubicSpline
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import eigsh
from scipy.spatial import cKDTree
from pyscf import gto, scf, mp, lib

lib.num_threads(1)
HARTREE = const.physical_constants["Hartree energy in eV"][0]
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e10   # eV angstrom
LATTICE = 4.36                                            # angstrom, rough
HOST = LATTICE * np.sqrt(3) / 4
CH_BOND = 1.09
AXES = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)
BASIS = {"B": "3-21g", "Al": "3-21g", "C": "3-21g", "H": "sto-3g"}
PROBE = 0.4
RELAXED = {"B": 1.77, "Al": 1.95}     # cage moved toward the dopant's own size
EXCHANGED = {"B": 1.55, "Al": 2.30}   # tight for B, wide for Al


def say(text):
    print(text, flush=True)


def molecule(dopant, radius, u, charge):
    atoms = [(dopant, tuple(-u * AXES[0]))]
    for i in range(4):
        carbon = radius * AXES[i]
        atoms.append(("C", tuple(carbon)))
        for j in range(4):
            if j != i:
                atoms.append(("H", tuple(carbon - CH_BOND * AXES[j])))
    return gto.M(atom=atoms, basis=BASIS, charge=charge,
                 spin=0 if charge == -1 else 1, verbose=0)


def converge(mean_field, guess=None):
    mean_field.conv_tol = 1e-6
    mean_field.max_cycle = 60
    mean_field.kernel(dm0=guess)
    if not mean_field.converged:
        mean_field = mean_field.newton()
        mean_field.kernel(mean_field.mo_coeff, mean_field.mo_occ)
    assert mean_field.converged
    return mean_field


def both_charges(dopant, radius, u, ion_guess=None):
    """Converged ion and neutral; the neutral starts with its hole on C1."""
    ion = converge(scf.RHF(molecule(dopant, radius, u, -1)), ion_guess)
    overlap = ion.get_ovlp()
    mol = molecule(dopant, radius, u, 0)
    c1 = slice(*mol.aoslice_by_atom()[1][2:4])
    occupied = ion.mo_coeff[:, ion.mo_occ > 0]
    top = occupied[:, -3:]
    on_c1 = top[c1].T @ overlap[c1] @ top
    hole = top @ np.linalg.eigh(on_c1 + on_c1.T)[1][:, -1]
    full = occupied @ occupied.T
    neutral = scf.UHF(mol)
    neutral._eri = ion._eri
    neutral = converge(neutral, np.array([full, full - np.outer(hole, hole)]))
    return ion, neutral


def carbon_spins(neutral):
    density = np.asarray(neutral.make_rdm1())
    spin = np.einsum("ij,ji->i", density[0] - density[1], neutral.get_ovlp())
    slices = neutral.mol.aoslice_by_atom()
    return np.array([spin[slice(*slices[k][2:4])].sum() for k in (1, 5, 9, 13)])


def mp2_energy(neutral):
    return (neutral.e_tot + mp.UMP2(neutral).kernel()[0]) * HARTREE


# ---------- local energies from the clusters ----------
points = np.array([0.0, 0.2, 0.4, 0.6, 0.8])
fine = np.linspace(0, 0.8, 21)
dense = np.linspace(0, 0.8, 1601)
natural, ion_curve, neutral_curve, table = {}, {}, {}, {}
spins, mp2_change, local_u, local_gain = {}, {}, {}, {}
half_change, swap_change = {}, {}
say(f"host Si-C bond: {HOST:.3f} angstrom")
for name in ("B", "Al"):
    ions, neutrals, guess = [], [], None
    for u in points:
        ion, neutral = both_charges(name, HOST, u, guess)
        guess = np.asarray(ion.make_rdm1())
        ions.append(ion.e_tot * HARTREE)
        neutrals.append(neutral.e_tot * HARTREE)
        spins.setdefault(name, []).append(carbon_spins(neutral))
        if u == 0.0:
            start_ion = guess
            start_neutral = np.asarray(neutral.make_rdm1())
            mp2_start = mp2_energy(neutral)
        if u == PROBE:
            probe_neutral = np.asarray(neutral.make_rdm1())
            mp2_change[name] = mp2_energy(neutral) - mp2_start
    W, E0 = np.array(ions) - ions[0], np.array(neutrals) - neutrals[0]
    table[name] = (W, E0)
    # Tetrahedral symmetry makes the force on the central ion vanish.
    ion_curve[name] = CubicSpline(points, W, bc_type=((1, 0.0), "not-a-knot"))
    neutral_curve[name] = CubicSpline(points, E0)
    values = neutral_curve[name](dense)
    local_u[name] = dense[np.argmin(values)]
    local_gain[name] = -values.min()
    radii, cage_energy = [HOST], [ions[0]]
    for radius, store in ((RELAXED[name], half_change),
                          (EXCHANGED[name], swap_change)):
        ion = converge(scf.RHF(molecule(name, radius, 0.0, -1)), start_ion)
        centre = scf.UHF(molecule(name, radius, 0.0, 0))
        centre._eri = ion._eri
        centre = converge(centre, start_neutral)
        moved = converge(scf.UHF(molecule(name, radius, PROBE, 0)), probe_neutral)
        store[name] = (moved.e_tot - centre.e_tot) * HARTREE
        radii.append(radius)
        cage_energy.append(ion.e_tot * HARTREE)
    # Bond energies are close to parabolic in the inverse bond length.
    inverse = 1 / np.array(radii) - 1 / HOST
    quad = np.polyfit(inverse, np.array(cage_energy) - cage_energy[0], 2)
    assert quad[0] > 0
    natural[name] = 1 / (1 / HOST - quad[1] / (2 * quad[0]))
    say(f"{name}: natural X-C bond of ion (fit): {natural[name]:.2f} angstrom")
    say("  u (angstrom), W (eV), E0 (eV), spin on C1")
    for i, u in enumerate(points):
        say(f"  {u:.1f}  {W[i]:.3f}  {E0[i]:.3f}  {spins[name][i][0]:.2f}")
    say(f"{name}: cluster minimum u: {local_u[name]:.2f} angstrom")
    say(f"{name}: cluster energy gain: {local_gain[name]:.3f} eV")
    say(f"{name}: E0(0.4) with MP2: {mp2_change[name]:.3f} eV")
    say(f"{name}: E0(0.4), relaxed cage {RELAXED[name]:.2f} angstrom: "
        f"{half_change[name]:.3f} eV")
    say(f"{name}: E0(0.4), exchanged cage {EXCHANGED[name]:.2f} angstrom: "
        f"{swap_change[name]:.3f} eV")
    say(f"{name}: cage/natural bond, host and exchanged: "
        f"{HOST / natural[name]:.2f}, {EXCHANGED[name] / natural[name]:.2f}")

ion, neutral = both_charges("Al", HOST, 0.3, start_ion)
spline_error = max(
    abs(neutral.e_tot * HARTREE - neutrals[0] - neutral_curve["Al"](0.3)),
    abs(ion.e_tot * HARTREE - ions[0] - ion_curve["Al"](0.3)))
say(f"largest interpolation error at u=0.3 (Al): {spline_error:.4f} eV")

# ---------- a band hole on the carbon lattice ----------
span = np.arange(-12, 13)
cells = np.array(np.meshgrid(span, span, span)).reshape(3, -1).T
cells = cells[cells.sum(axis=1) % 2 == 0]
sites = LATTICE * (0.25 + 0.5 * cells)
sites = sites[np.linalg.norm(sites, axis=1) < 24.0]
distance = np.linalg.norm(sites, axis=1)
tree = cKDTree(sites)
pairs = tree.query_pairs(1.01 * LATTICE / np.sqrt(2), output_type="ndarray")
links = coo_matrix((np.ones(len(pairs)), (pairs[:, 0], pairs[:, 1])),
                   shape=(len(sites), len(sites))).tocsr()
links = links + links.T
near = tree.query(HOST * AXES)[1]


def crystal(hopping, permittivity):
    return (diags(-COULOMB / (permittivity * distance)) - hopping * links).tocsr()


def reduced_crystal(hopping, permittivity=10.0, depth=25):
    """Block Krylov projection started on C1 and on its three partners."""
    H = crystal(hopping, permittivity)
    Q = np.zeros((len(sites), 2 * depth))
    Q[near[0], 0] = 1
    Q[near[1:], 1] = 1 / np.sqrt(3)
    for n in range(2, 2 * depth, 2):
        new = H @ Q[:, n - 2:n]
        for _ in range(2):
            new = new - Q[:, :n] @ (Q[:, :n].T @ new)
            new = np.linalg.qr(new)[0]
        Q[:, n:n + 2] = new
    return Q.T @ (H @ Q)


def hole_states(small, wells):
    """Energies, weights on C1 and weights on all four carbon neighbours."""
    wells = np.atleast_1d(wells)
    H = np.repeat(small[None], len(wells), axis=0)
    H[:, 0, 0] -= wells
    H[:, 1, 1] += wells / 3
    energy, vector = np.linalg.eigh(H)
    c1 = vector[:, 0, 0]**2
    return energy[:, 0], c1, c1 + vector[:, 1, 0]**2


def relax(name, small):
    """Best u, energy lowering and C1 weight of a dopant in the crystal."""
    W = ion_curve[name](fine)
    energy, weight, _ = hole_states(small, W - neutral_curve[name](fine))
    total = W + energy - energy[0]
    best = np.argmin(total)
    return fine[best], total[0] - total[best], weight[best]


def hopping_of_mass(mass):
    return const.hbar**2 / (2 * mass * const.m_e * (LATTICE * 1e-10)**2) / const.e


t_one = hopping_of_mass(1.0)
small_one = reduced_crystal(t_one)
central = [x[0] for x in hole_states(small_one, 0.0)]
say(f"hopping for hole mass 1: {t_one:.3f} eV")
say(f"band cost of one-site hole, 12t: {12 * t_one:.2f} eV")
say(f"central acceptor binding: {-12 * t_one - central[0]:.3f} eV")
say(f"central hole weight on C1 and on four C: {central[1]:.3f}, {central[2]:.3f}")
say("crystal: u (angstrom), lowering (eV), C1 weight")
for label, small in (("mass 1, permittivity 10", small_one),
                     ("mass 0.6, permittivity 10",
                      reduced_crystal(hopping_of_mass(0.6))),
                     ("mass 1, permittivity 7", reduced_crystal(t_one, 7.0))):
    for name in natural:
        u, gain, weight = relax(name, small)
        say(f"{name}, {label}: {u:.2f}, {gain:.3f}, {weight:.3f}")

threshold = {"B": 0.0, "Al": 0.0}
active = set(threshold)
for hopping in np.arange(0.02, 0.601, 0.02):
    small = reduced_crystal(hopping)
    for name in sorted(active):
        if relax(name, small)[0] > 0.05:
            threshold[name] = hopping
        else:
            active.remove(name)
    if not active:
        break
for name in threshold:
    say(f"{name}: off centre up to t (scan to 0.60): {threshold[name]:.2f} eV")
    say(f"{name}: same as band cost 12t: {12 * threshold[name]:.2f} eV")

# ---------- size of the boron zero-point motion ----------
curvature = float(neutral_curve["B"](local_u["B"], 2))
omega = np.sqrt(max(curvature, 0) * const.e * 1e20 / (11 * const.atomic_mass))
say(f"B zero-point energy along u: {500 * const.hbar * omega / const.e:.0f} meV")
say(f"thermal energy at 300 K: {const.k * 300 / const.e * 1000:.0f} meV")

# ---------- tests ----------
assert natural["B"] < HOST < natural["Al"]
assert table["B"][0][1] < table["Al"][0][1]
assert all(s[0] > s[1:].max() for n in spins for s in spins[n])
assert spins["B"][2][0] > 0.5
assert local_u["B"] > local_u["Al"] and local_gain["B"] > local_gain["Al"]
assert mp2_change["B"] < mp2_change["Al"]
assert half_change["B"] < half_change["Al"]
assert swap_change["B"] > swap_change["Al"]
assert spline_error < 0.03

# Band curvature by finite differences must return the chosen hole mass.
steps = np.array([(i, j, k) for i in (-1, 0, 1) for j in (-1, 0, 1)
                  for k in (-1, 0, 1) if abs(i) + abs(j) + abs(k) == 2])
steps = steps * LATTICE * 0.5e-10
k_small = 1e7
band = [-t_one * const.e * np.cos(steps[:, 0] * k).sum() for k in (0, k_small)]
band_mass = const.hbar**2 * k_small**2 / (2 * (band[1] - band[0])) / const.m_e
assert abs(band_mass - 1) < 1e-3

# The reduced hole problem must agree with direct diagonalization.
for well in (0.0, 1.5):
    change = np.zeros(len(sites))
    change[near[0]] = -well
    change[near[1:]] = well / 3
    direct = eigsh(crystal(t_one, 10.0) + diags(change), k=1, which="SA",
                   return_eigenvectors=False)[0]
    assert abs(direct - hole_states(small_one, well)[0][0]) < 1e-4

# Without band motion the crystal must return the local cluster gain.
frozen = reduced_crystal(0.002)
for name in natural:
    assert abs(relax(name, frozen)[1] - local_gain[name]) < 0.02
assert threshold["B"] > threshold["Al"]
say("no test failed")
```

Running it gives:

```
host Si-C bond: 1.888 angstrom
B: natural X-C bond of ion (fit): 1.68 angstrom
  u (angstrom), W (eV), E0 (eV), spin on C1
  0.0  0.000  0.000  0.89
  0.2  0.370  -1.070  0.98
  0.4  1.419  -1.434  1.06
  0.6  3.065  -1.010  1.12
  0.8  5.220  0.247  1.16
B: cluster minimum u: 0.40 angstrom
B: cluster energy gain: 1.434 eV
B: E0(0.4) with MP2: -1.097 eV
B: E0(0.4), relaxed cage 1.77 angstrom: -1.291 eV
B: E0(0.4), exchanged cage 1.55 angstrom: -0.667 eV
B: cage/natural bond, host and exchanged: 1.12, 0.92
Al: natural X-C bond of ion (fit): 2.06 angstrom
  u (angstrom), W (eV), E0 (eV), spin on C1
  0.0  0.000  0.000  0.94
  0.2  0.653  -0.617  1.02
  0.4  2.203  -0.423  1.07
  0.6  4.181  0.236  1.12
  0.8  6.296  1.164  1.15
Al: cluster minimum u: 0.24 angstrom
Al: cluster energy gain: 0.631 eV
Al: E0(0.4) with MP2: -0.233 eV
Al: E0(0.4), relaxed cage 1.95 angstrom: -0.609 eV
Al: E0(0.4), exchanged cage 2.30 angstrom: -1.155 eV
Al: cage/natural bond, host and exchanged: 0.91, 1.11
largest interpolation error at u=0.3 (Al): 0.0011 eV
hopping for hole mass 1: 0.200 eV
band cost of one-site hole, 12t: 2.41 eV
central acceptor binding: 0.133 eV
central hole weight on C1 and on four C: 0.025, 0.099
crystal: u (angstrom), lowering (eV), C1 weight
B, mass 1, permittivity 10: 0.00, 0.000, 0.025
Al, mass 1, permittivity 10: 0.00, 0.000, 0.025
B, mass 0.6, permittivity 10: 0.00, 0.000, 0.010
Al, mass 0.6, permittivity 10: 0.00, 0.000, 0.010
B, mass 1, permittivity 7: 0.36, 0.043, 0.910
Al, mass 1, permittivity 7: 0.00, 0.000, 0.051
B: off centre up to t (scan to 0.60): 0.18 eV
B: same as band cost 12t: 2.16 eV
Al: off centre up to t (scan to 0.60): 0.10 eV
Al: same as band cost 12t: 1.20 eV
B zero-point energy along u: 43 meV
thermal energy at 300 K: 26 meV
no test failed
```
